# One-photon exchange off the energy shell and its model-space terms

Set $\hbar=c=1$; $\alpha$ is the fine-structure constant, $m$ the electron mass and $\tau$ the time. In the Furry picture the orbitals $r,s,t,u$ are eigenstates of the Dirac Hamiltonian in the field of the nucleus. Their energies $\varepsilon_r$ include the rest mass, and $\zeta_r=\operatorname{sgn}\varepsilon_r$. The sum of the Dirac Hamiltonians of two electrons is $H_0$, and $\boldsymbol\alpha_1,\boldsymbol\alpha_2$ are their Dirac matrices. In $\langle rs|\cdots|tu\rangle$ electron 1 goes from $t$ to $r$ and electron 2 from $u$ to $s$; antisymmetrisation comes afterwards.

## 1. At the photon line: what $f(k)$ is

**Problem.** In Feynman gauge a photon line of energy $\omega$ stands for $-iI(\omega)$, with $I(\omega)=\alpha(1-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2)e^{i|\omega|r_{12}}/r_{12}$. Bring it to the form

$$I(\omega)=\int_0^\infty dk\,f(k)\,\frac{2k}{\omega^2-k^2+i0},\tag{1}$$

and give the counterpart in Coulomb gauge.

**Solution.** Extend the following integral to the whole axis and close the contour around $k=|\omega|+i0$:

$$\int_0^\infty\frac{2k\sin kr_{12}}{k^2-\omega^2-i0}\,dk=\pi e^{i|\omega|r_{12}}.$$

Hence $f(k)=-(\alpha/\pi)(1-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2)\sin(kr_{12})/r_{12}$.

Since $\sin(kr_{12})/kr_{12}$ is the average of $e^{i\mathbf k\cdot(\mathbf r_1-\mathbf r_2)}$ over directions, $f\,dk$ is a product of two vertex factors summed over photon modes. Its weight $\alpha k\,dk/\pi$ is $4\pi\alpha\,d^3k/[(2\pi)^3 2k]$ integrated over directions. Coulomb gauge keeps the two real transverse polarisations $\mathbf e$,

$$f(k)=\frac{\alpha k}{\pi}\,\overline{\sum_{\mathbf e}(\boldsymbol\alpha_1\cdot\mathbf e\,e^{i\mathbf k\cdot\mathbf r_1})(\boldsymbol\alpha_2\cdot\mathbf e\,e^{-i\mathbf k\cdot\mathbf r_2})},\tag{2}$$

and adds the instantaneous term $\alpha/r_{12}$ to (1). The bar is the average over directions.

## 2. At the outgoing lines: where the signs come from

**Problem.** The covariant evolution operator continues each outgoing line from its vertex to a common time $\tau$ with the propagator $i/(z-\varepsilon_r+i0\,\zeta_r)$, where $z$ is the energy on the line. Both vertex times run over the whole axis. Evaluate it for one photon and $E=\varepsilon_t+\varepsilon_u\ne\varepsilon_r+\varepsilon_s$.

**Solution.** If the photon carries the energy $z$, the time integrations leave the electrons with $\varepsilon_t-z$ and $\varepsilon_u+z$. The three lines supply the factor $i\cdot i\cdot(-i)=i$. With $\omega_1=E-\varepsilon_r-\varepsilon_u$ and $\omega_2=E-\varepsilon_s-\varepsilon_t$, the amplitude is $e^{-iE\tau}$ times

$$i\int\frac{dz}{2\pi}\,\frac{\langle rs|I(z)|tu\rangle}{(\omega_1-z+i0\,\zeta_r)(\omega_2+z+i0\,\zeta_s)}.$$

The product of the two electron fractions equals their sum divided by $\omega_1+\omega_2=E-\varepsilon_r-\varepsilon_s$. Insert (1) and close each contour in the half-plane without the electron pole. For the first fraction this picks $z=k-i0$ if $\zeta_r=1$ and $z=-k+i0$ if $\zeta_r=-1$:

$$i\int\frac{dz}{2\pi}\,\frac1{\omega_1-z+i0\,\zeta_r}\,\frac{2k}{z^2-k^2+i0}=\frac1{\omega_1-(k-i0)\zeta_r}.$$

The second fraction follows from $z\to-z$. The amplitude is therefore $e^{-iE\tau}\langle rs|V(E)|tu\rangle/(E-\varepsilon_r-\varepsilon_s)$, with

$$\langle rs|V(E)|tu\rangle=\int_0^\infty dk\,\langle rs|f(k)|tu\rangle\left[\frac1{E-\varepsilon_r-\varepsilon_u-(k-i0)\zeta_r}+\frac1{E-\varepsilon_s-\varepsilon_t-(k-i0)\zeta_s}\right].\tag{3}$$

In Coulomb gauge the instantaneous term contributes when the two electron poles lie on opposite sides of the axis, and it adds $\tfrac12(\zeta_r+\zeta_s)\,\alpha/r_{12}$ to $V$.

## 3. At the words "on shell"

**Problem.** Read (3) as a function of $E$, and put $E_{\rm in}=\varepsilon_t+\varepsilon_u$ and $E_{\rm out}=\varepsilon_r+\varepsilon_s$. When does it reduce to $I$?

**Solution.** For $E=E_{\rm in}=E_{\rm out}$ we have $\omega_1=-\omega_2=\omega$, where $\omega=\varepsilon_t-\varepsilon_r$. With $\zeta_r=\zeta_s=1$ the bracket is

$$\frac1{\omega-k+i0}+\frac1{-\omega-k+i0}=\frac{2k}{\omega^2-k^2+i0},$$

so $V=I(\omega)$. For two negative outgoing energies the bracket changes sign; positive energies are a condition of the reduction.

If $E_{\rm in}\ne E_{\rm out}$, the pair $(\omega_1,\omega_2)$ is $(\varepsilon_t-\varepsilon_r,\varepsilon_u-\varepsilon_s)$ at $E_{\rm in}$ and $(\varepsilon_s-\varepsilon_u,\varepsilon_r-\varepsilon_t)$ at $E_{\rm out}$. The four fractions pair off in the same way, so that for this matrix element

$$\tfrac12[V(E_{\rm in})+V(E_{\rm out})]=\tfrac12[I(\varepsilon_t-\varepsilon_r)+I(\varepsilon_u-\varepsilon_s)].$$

## 4. At the argument $E$: why it is free

**Problem.** From here on, take positive-energy orbitals and the ladder in which each photon passes from one electron to the other and each interaction ends before the next begins. For $\tau\le0$ give each vertex the factor $e^{\gamma\tau}$, with $\gamma>0$, and the instantaneous term $e^{2\gamma\tau}$. Find the evolution through two exchanges.

**Solution.** Let an amplitude arrive with the time dependence $e^{-iE\tau}$, whatever its orbitals. A vertex $g$ leading to a state of energy $\varepsilon$ turns it into

$$-i\int_{-\infty}^\tau d\tau'\,e^{-i\varepsilon(\tau-\tau')}\,g\,e^{\gamma\tau'-iE\tau'}=\frac{g\,e^{-i(E+i\gamma)\tau}}{E+i\gamma-\varepsilon}.$$

After emission by electron 1, $\varepsilon=\varepsilon_r+\varepsilon_u+k$; after emission by electron 2, $\varepsilon=\varepsilon_s+\varepsilon_t+k$. These are the two denominators of (3). Thus $E$ is the frequency of the arriving amplitude, which need not equal $\varepsilon_t+\varepsilon_u$.

Absorption adds a second $i\gamma$ and the resolvent $\Gamma(E)=(E-H_0)^{-1}$. Let $P_E$ project on initial states of unperturbed energy $E$. Their evolution is

$$U(\tau)P_E=e^{-iE\tau}\big[1+e^{2\gamma\tau}\Gamma(E+2i\gamma)V(E+i\gamma)+e^{4\gamma\tau}\Gamma(E+4i\gamma)V(E+3i\gamma)\Gamma(E+2i\gamma)V(E+i\gamma)+\dots\big]P_E.\tag{4}$$

## 5. At the counterterm: what survives the subtraction

**Problem.** Choose a model space $P=\sum_EP_E$, and write $Q=1-P$ and $\Gamma_Q=Q\Gamma$. An intermediate model state of energy $E'$ enters (4) with $1/(E-E'+2i\gamma)$, which diverges for $E'=E$ as $\gamma\to0$. With $N(\tau)=PU(\tau)P$, define the effective interaction by

$$(i\partial_\tau-H_0)N=V_{\rm eff}N\quad\text{at }\tau=0.$$

Show that it is finite through second order. Assume that $V$ is differentiable and that no coupled $Q$ state has a model-space energy.

**Solution.** On each term of (4) the operator $i\partial_\tau-H_0$ cancels the leftmost resolvent. First order gives $V_{\rm eff}^{(1)}P_E=PV(E+i\gamma)P_E$. In second order $V_{\rm eff}^{(1)}N^{(1)}$ must be subtracted:

$$V_{\rm eff}^{(2)}P_E=PV(E+3i\gamma)\Gamma(E+2i\gamma)V(E+i\gamma)P_E-\sum_{E'}\frac{PV(E'+i\gamma)P_{E'}V(E+i\gamma)P_E}{E-E'+2i\gamma}.$$

The left factor of the counterterm carries $E'$, because $V_{\rm eff}^{(1)}$ takes the energy of the state on which it acts. The left factor of the ladder still carries $E$. Their model-space parts combine into

$$\frac{V(E+3i\gamma)-V(E'+i\gamma)}{E-E'+2i\gamma},$$

whose denominator is the difference of the two arguments. For $\gamma\to0$ this becomes the difference ratio

$$\frac{\delta V}{\delta E}(E,E')=\frac{V(E)-V(E')}{E-E'},\qquad\frac{\delta V}{\delta E}(E,E)=\frac{\partial V}{\partial E}.$$

The result is

$$V_{\rm eff}^{(2)}P_E=PV(E)\Gamma_Q(E)V(E)P_E+MP_E,\qquad MP_E=\sum_{E'}P\,\frac{\delta V}{\delta E}(E,E')\,P_{E'}V_{\rm eff}^{(1)}P_E.\tag{5}$$

The model-space term $M$ is what $(\delta V/\delta E)V_{\rm eff}$ abbreviates. It vanishes for a potential independent of energy.

For the wave operator, defined by $U(0)P=\Omega N(0)$, the same subtraction gives (5) with $\Gamma_QV$ in place of the left factor $PV$. Its difference ratio is

$$\frac{\delta(\Gamma_QV)}{\delta E}=\Gamma_Q(E)\frac{\delta V}{\delta E}-\Gamma_Q(E)\Gamma_Q(E')V(E').$$

The last term persists for an instantaneous interaction: it gives the folded term of Rayleigh–Schrödinger theory.

## 6. At the term $M$: what it does to a level

**Problem.** Drop the $Q$ terms and let $V$ be twice differentiable. Relate $M$ to the equation

$$[H_0+PV(\mathcal E)P]\psi=\mathcal E\psi,\qquad\psi=P\psi,\tag{6}$$

in which the potential is taken at the level energy $\mathcal E$ itself.

**Solution.** On each component $P_{E'}\psi$ write $V(\mathcal E)=V(E')+(\mathcal E-E')\,\delta V/\delta E$. By (6), $(\mathcal E-E')P_{E'}\psi=P_{E'}V(\mathcal E)\psi$. Therefore

$$PV(\mathcal E)\psi=V_{\rm eff}^{(1)}\psi+\sum_{E'}P\,\frac{\delta V}{\delta E}(\mathcal E,E')\,P_{E'}V(\mathcal E)\psi.$$

In the last term resolve $\psi$ into components $P_E\psi$ and replace $\mathcal E$ by $E$ in each. The error contains $(\mathcal E-E)P_E\psi$, which is one more order in $V$, and what remains is $M\psi$. Through second order, then, $M$ moves the argument of the potential from the unperturbed energy to the level energy.

## 7. At the derivative: whether it exists

**Problem.** Examine $\partial V/\partial E$ for a diagonal direct element, $r=t$ and $s=u$, on shell. The orbitals are bound and have definite parity.

**Solution.** Here $\omega_1=\omega_2=0$, and (3) gives

$$\frac{\partial}{\partial E}\langle tu|V|tu\rangle=-2\int_0^\infty\frac{dk}{k^2}\,\langle tu|f(k)|tu\rangle.$$

The matrix $\boldsymbol\alpha$ is odd under parity, so $\langle t|\boldsymbol\alpha|t\rangle=0$. In Feynman gauge the charge term leaves $\langle f\rangle\to-\alpha k/\pi$ for small $k$. The integral then diverges logarithmically, and the premise of Problem 5 fails for this ladder. In Coulomb gauge both factors of (2) vanish at $k=0$, so $\langle f\rangle=O(k^3)$ and the integral converges at its lower end. We continue in Coulomb gauge.

## 8. At the matrix element: $f(k)$ for S¹⁴⁺

**Problem.** Let the model space be spanned by $a=(1s\,2p_{1/2})_1$ and $b=(1s\,2p_{3/2})_1$ of S¹⁴⁺. Assume this model: a fixed point nucleus with $Z$ = 16, Dirac energies in the denominators, Schrödinger orbitals with Pauli spinors in the matrix elements, and no $Q$ terms. The vertex factor of (2) becomes the Pauli current

$$\mathcal J=\frac1m\left[\mathbf e\cdot\mathbf p+\tfrac i2\boldsymbol\sigma\cdot(\mathbf k\times\mathbf e)\right]e^{i\mathbf k\cdot\mathbf r}.$$

Find $f(k)$ and the Coulomb matrix.

**Solution.** Put $q=Z\alpha m$, $x=k/q$, $\boldsymbol\rho=q\mathbf r$, $\mathbf n=\mathbf k/k$ and $\mathbf e'=\mathbf n\times\mathbf e$. The orbitals are $e^{-\rho}$ and $\rho_le^{-\rho/2}$, with positive normalisation constants and a Cartesian index $l$. Differentiating $\int d^3\rho\,e^{-\mu\rho+i\mathbf x\cdot\boldsymbol\rho}/\rho=4\pi/(\mu^2+x^2)$ with respect to $\mu$ and $\mathbf x=x\mathbf n$ gives, in units of $Z\alpha$,

$$\langle1s|\mathcal J|1s\rangle=\tfrac{ix}2F_s\,\boldsymbol\sigma\cdot\mathbf e',\qquad\langle1s|\mathcal J|2p_l\rangle=-iAe_l-\tfrac x2Bn_l\,\boldsymbol\sigma\cdot\mathbf e',$$

$$\langle2p|\mathcal J|2p\rangle=\tfrac{ix}2\left[F_\perp(\mathbf L+\boldsymbol\sigma)\cdot\mathbf e'+(F_\parallel-F_\perp)\,\Pi\,\boldsymbol\sigma\cdot\mathbf e'\right].$$

Here $\mathbf L$ is the orbital angular momentum, $\Pi$ projects on the $p$ orbital along $\mathbf n$, and

$$F_s=\frac{16}{(4+x^2)^2},\quad F_\perp=\frac1{(1+x^2)^3},\quad F_\parallel=\frac{1-5x^2}{(1+x^2)^4},\quad A=\frac{\sqrt2}{(x^2+9/4)^2},\quad B=\frac{6\sqrt2\,x}{(x^2+9/4)^3}.$$

Write $f=\lambda k\,h(x)$ with $\lambda=\alpha(Z\alpha)^2/\pi$, and let electron 2 start in $2p$. The polarisation sum and direction average give a direct and an exchange part:

$$h^D=\tfrac{x^2}4F_s\left[\tfrac23F_\perp\,\boldsymbol\sigma_1\cdot(\mathbf L+\boldsymbol\sigma_2)+(F_\parallel-F_\perp)W\right],$$

$$h^X=\pm\left[\tfrac23A^2-\tfrac x3AB\,\mathbf L\cdot\mathbf S+\tfrac{x^2}4B^2W\right].$$

The upper sign holds for the singlet, $\mathbf S$ is the total spin, and $W$ is the direction average of $(\boldsymbol\sigma_1\cdot\boldsymbol\sigma_2-\boldsymbol\sigma_1\cdot\mathbf n\,\boldsymbol\sigma_2\cdot\mathbf n)\Pi$.

In $^1P_1$ the spin factor of $W$ is $-2$ and $\Pi$ averages to $1/3$, so $W=-2/3$. In $^3P_1$, quantised along $\mathbf n$, the component $M_L=0$ goes with $M_S=\pm1$. There the spin factor vanishes, so $W=0$.

In the basis $(S,T)=({}^1P_1,{}^3P_1)$, $\mathbf L\cdot\mathbf S$ has the values $0$ and $-1$. Together with the eigenvalues $-2$ and $1$ of $\boldsymbol\sigma_2\cdot\mathbf L$, this fixes the following matrices up to a phase, which we choose thus:

$$\boldsymbol\sigma_2\cdot\mathbf L=\begin{pmatrix}0&\sqrt2\\\sqrt2&-1\end{pmatrix},\qquad\boldsymbol\sigma_1\cdot\mathbf L=\begin{pmatrix}0&-\sqrt2\\-\sqrt2&-1\end{pmatrix}.$$

The eigenvectors $a=(1,-\sqrt2)/\sqrt3$ and $b=(\sqrt2,1)/\sqrt3$ of the first matrix carry any result to the model states. For $h=h^D+h^X$ we obtain

$$h_{SS}=-\tfrac{x^2}6F_s(2F_\perp+F_\parallel)+\tfrac23A^2-\tfrac{x^2}6B^2,\qquad h_{TT}=-\tfrac23A^2-\tfrac x3AB,\qquad h_{ST}=-\tfrac{\sqrt2}6x^2F_sF_\perp.$$

The functions $F_s$, $F_\perp$, $F_\parallel$ and $iB$ are also the matrix elements of $e^{i\mathbf k\cdot\mathbf r}$. The Coulomb matrix is therefore diagonal in $(S,T)$, with

$$V^C=\frac{2\alpha q}{3\pi}\int_0^\infty dx\,\left[F_s(2F_\perp+F_\parallel)\pm B^2\right].$$

In units of $\alpha q$ the direct term is 0.2428 and the exchange term is 0.01707.

## 9. At the $k$ integral: the energy dependence made explicit

**Problem.** Let $i,j$ run over $a,b$, let $\varepsilon_i$ be the $2p$ energy in state $i$, and put $E_i=\varepsilon_{1s}+\varepsilon_i$. Expand the real part of $V_{ij}(E)$ for energy differences small against $q$.

**Solution.** The direct element has $E-E_i$ and $E-E_j$ as its values of $\omega_1$ and $\omega_2$. The exchange element has $\omega_+=E-2\varepsilon_{1s}$ and $\omega_-=E-\varepsilon_i-\varepsilon_j$. Each value $\omega$ contributes $\lambda qK(\omega/q)$, where, with the appropriate part of $h$,

$$K(w)=\int_0^\infty\frac{x\,h(x)\,dx}{w-x+i0}=-\int_0^\infty h\,dx+w\int_0^\infty\frac{h\,dx}{w-x+i0}.$$

In the last integral split off the constant $h(0)$ on $0<x<1$. Its principal value is $h(0)\ln|w/(1-w)|$. The rest is $O(x^2)$ at the origin, so to leading order we may put $w=0$ in it and integrate by parts:

$$\operatorname{Re}K=-\int_0^\infty h\,dx+w\,[h(0)\ln|w|-\chi]+O(w^2),\qquad\chi=-\int_0^\infty h'(x)\ln x\,dx.$$

As the last premise of the model, keep these real terms and drop $O(w^2)$. Because $h^D(0)=0$ and $\omega_++\omega_-=2E-E_i-E_j$, the direct and exchange parts combine into

$$V_{ij}(E)=V^C_{ij}+V^B_{ij}-\lambda\chi_{ij}(2E-E_i-E_j)+\lambda h_{ij}(0)\sum_\pm\omega_\pm\ln\frac{|\omega_\pm|}q.\tag{7}$$

The constant $V^B=-2\lambda q\int_0^\infty h\,dx$ is the unretarded transverse, or Breit, interaction.

The Dirac energies are $\varepsilon=m[1+(Z\alpha)^2/(n-\kappa+\sqrt{\kappa^2-Z^2\alpha^2})^2]^{-1/2}$, with $(n,\kappa)=(1,1),(2,1),(2,2)$ for $1s$, $2p_{1/2}$ and $2p_{3/2}$. They give the splitting $\Delta=E_b-E_a$ = 2.99 eV and $\varepsilon_a-\varepsilon_{1s}$ = 2621 eV. The expansion parameter is $(\varepsilon_a-\varepsilon_{1s})/q$ = 0.0439, and $\lambda$ = 3.17 × 10⁻⁵. The symmetric matrices of (7) have these elements:

| | $aa$ | $ab$ | $bb$ |
|---|---|---|---|
| $V^C$ (eV) | 103.2 | 7.01 | 108.2 |
| $V^B$ (eV) | 0.0193 | −0.151 | 0.133 |
| $\chi$ | 0.0191 | −0.0274 | −0.0945 |
| $h(0)$ | −0.0173 | 0.0490 | 0.0173 |

## 10. At the result: the two $J=1$ levels

**Problem.** Evaluate $M$ and the level shifts that it causes in this model. Check them against (6).

**Solution.** Write $v_{ij}=V_{ij}(E_j)$ for the elements of $V_{\rm eff}^{(1)}$, $V'$ for the derivative and $D=[V(E_b)-V(E_a)]/\Delta$ for the difference ratio. In (5) an intermediate state equal to the initial one takes the derivative, and its partner takes $D$:

$$M_{aa}=V'_{aa}(E_a)v_{aa}+D_{ab}v_{ba},\qquad M_{ab}=D_{aa}v_{ab}+V'_{ab}(E_b)v_{bb},$$

$$M_{ba}=V'_{ba}(E_a)v_{aa}+D_{bb}v_{ba},\qquad M_{bb}=D_{ba}v_{ab}+V'_{bb}(E_b)v_{bb}.$$

| | $aa$ | $ab$ | $ba$ | $bb$ |
|---|---|---|---|---|
| $v$ (eV) | 103.3 | 6.86 | 6.86 | 108.3 |
| $M$ (meV) | 0.0825 | −0.519 | −0.477 | 0.362 |

Although $V(E)$ is symmetric, $v$ is not, because its two columns belong to different energies: $v_{ab}-v_{ba}=\Delta D_{ab}$ = −0.0146 meV.

The coupling $v_{ba}$ exceeds $\Delta$. Before the subtraction, the ladder term $a\to b\to a$ is $-v_{ba}^2/\Delta$ = −15.7 eV. The counterterm leaves of it $D_{ab}v_{ba}$ = −0.0334 meV, and the mixing of $a$ and $b$ passes to the diagonalisation of $H_0+V_{\rm eff}$.

The next table gives the eigenvalues of $H_0+v$, measured from $E_a$, and their shifts when $M$ is added. Its last column gives the shifts found without (5), from the roots of $\det[\mathcal E-H_0-V(\mathcal E)]=0$ with the potential (7).

| Level | $H_0+v$ (eV) | Shift by $M$ (meV) | Shift from (6) (meV) |
|---|---|---|---|
| lower | 99.33 | 0.5811 | 0.5811 |
| upper | 115.24 | −0.1362 | −0.1363 |

The two routes agree to within one percent of each shift. In this model of S¹⁴⁺ the model-space term raises the lower $J=1$ level and depresses the upper one, reducing their separation of 15.9 eV by 0.717 meV.